# Kramers-restricted closed-shell MP2 and its spin-free limit

## 1. The situation

In silane, SiH$_4$, every occupied level is completely filled, and a nonrelativistic treatment gives each occupied spatial orbital one spin-up and one spin-down electron. A Dirac treatment changes this picture. In the calculation of section 8, spin-orbit coupling splits the silicon 2p shell by 0.545 eV, and the resulting one-electron states mix the two spin directions. (This value belongs to the small contracted basis used there: it rises to 0.60 eV when the silicon functions are uncontracted and to 0.68 eV with the uncontracted s and p primitives of cc-pVDZ on silicon.) The usual division of the correlation energy into same-spin and opposite-spin pairs then has no direct meaning.

The electrons can still be grouped in pairs, because without a magnetic field time reversal turns each one-electron state into an independent partner of equal energy. The question is what the second-order Møller-Plesset (MP2) energy looks like in terms of these pairs, and how the familiar spin-adapted formula returns when spin-orbit coupling is removed.

## 2. Second-order energy over spinors

Atomic units are used. Capital letters label single four-component spinors: $I,J$ are occupied and $A,B$ are virtual. The virtual spinors are restricted to positive energies, which is the no-pair approximation. The integrals are

$$
(PQ|RS)=\iint \frac{\phi_P^\dagger(1)\phi_Q(1)\,\phi_R^\dagger(2)\phi_S(2)}{r_{12}}\,d1\,d2,
$$

$$
\langle PQ||RS\rangle=(PR|QS)-(PS|QR).
$$

The reference determinant $|0\rangle$ comes from a converged Dirac-Hartree-Fock calculation with canonical spinors, $F\phi_P=\varepsilon_P\phi_P$. The zeroth-order Hamiltonian is $H_0=\sum_P\varepsilon_P a_P^\dagger a_P$. Second-order perturbation theory gives

$$
E_2=-\sum_{n\neq0}\frac{|\langle n|H|0\rangle|^2}{E_n^{(0)}-E_0^{(0)}} .
$$

$H_0$ does not appear in the numerator because it is diagonal in the determinants.

For a single excitation $I\to A$, the one-electron term and the interaction with all occupied spinors add up to

$$
h_{AI}+\sum_K\langle AK||IK\rangle=F_{AI}=0 .
$$

For a double excitation, only $\tfrac12\sum\langle PQ|RS\rangle a_P^\dagger a_Q^\dagger a_Sa_R$ contributes, where $\langle PQ|RS\rangle=(PR|QS)$. The creators can be matched to $A,B$ in two ways and the annihilators to $I,J$ in two ways. The four terms form two equal pairs, which cancels the factor $\tfrac12$ and leaves $\langle AB||IJ\rangle$. Higher excitations cannot be reached by a two-body operator.

Distinct double excitations have $I<J$ and $A<B$. Summing freely counts each of them four times, while terms with $I=J$ or $A=B$ vanish. Therefore

$$
E_2=-\frac14\sum_{IJAB}\frac{|\langle IJ||AB\rangle|^2}{\varepsilon_A+\varepsilon_B-\varepsilon_I-\varepsilon_J}. \tag{1}
$$

The formula needs a clear gap between occupied and virtual levels. If a denominator approaches zero while its numerator does not, the second-order treatment fails.

## 3. What time reversal does

Time reversal is $K=UK_0$, where $K_0$ is complex conjugation and $U=-i\Sigma_y$ is a real unitary matrix acting on the spin of both the large and the small components. Since $U^2=-1$, also $K^2=-1$. At each point in space,

$$
(Kf)^\dagger(Kg)=(Uf^*)^\dagger(Ug^*)=f^Tg^*=(f^\dagger g)^* . \tag{2}
$$

Integrating (2) gives $\langle Kf|Kg\rangle=\langle f|g\rangle^*$. Hence

$$
\langle f|Kf\rangle=\langle Kf|K^2f\rangle^*=-\langle Kf|f\rangle^*=-\langle f|Kf\rangle=0,
$$

so a spinor and its time-reversed partner are orthogonal.

**The Fock operator.** In the Dirac operator, $K$ reverses both $\boldsymbol\alpha$ and $\mathbf p$, so $c\,\boldsymbol\alpha\cdot\mathbf p$ is unchanged. The rest-energy term and the real electrostatic potential are unchanged too. The exchange operator acts as

$$
(\mathcal K f)(1)=\sum_J\phi_J(1)\int\frac{\phi_J^\dagger(2)f(2)}{r_{12}}\,d2 .
$$

Applying $K$ replaces $\phi_J$ by $K\phi_J$ and conjugates the integral. By (2), the conjugated integral contains $(K\phi_J)^\dagger(Kf)$. When the occupied set contains complete pairs, $K$ only permutes that set, up to signs that occur twice and cancel. Thus $K\mathcal K=\mathcal KK$, and therefore $KF=FK$. Partners have equal energies.

From here on, lower-case letters label pairs, with

$$
\phi_{\bar p}=K\phi_p,\qquad K\phi_{\bar p}=-\phi_p .
$$

The denominator depends on the pair labels alone:

$$
D=\varepsilon_a+\varepsilon_b-\varepsilon_i-\varepsilon_j .
$$

**The integrals.** Apply $K$ to all four spinors of an integral. By (2), and because $1/r_{12}$ is real, the integral becomes its complex conjugate. Each spinor that was barred returns unbarred with a factor $-1$. If the original integral has $n$ bars, then

$$
(\text{all bars reversed})=(-1)^n(\text{original})^* . \tag{3}
$$

The direct and exchange parts of $\langle IJ||AB\rangle$ carry the same total number of bars, so (3) holds for their difference. Reversing all bars leaves $|\langle IJ||AB\rangle|^2$ unchanged.

An open shell with incomplete pairs, or a magnetic field, removes the basis of this argument.

## 4. From sixteen patterns to five classes

For fixed pair labels $i,j,a,b$, equation (1) contains sixteen bar patterns. By (3) they form eight pairs of equal modulus. One representative of each, chosen with at most two bars, is

$$
\begin{aligned}
&\langle ij||ab\rangle,\quad \langle ij||\bar a\bar b\rangle,\quad
\langle i\bar j||a\bar b\rangle,\quad \langle i\bar j||\bar ab\rangle,\\
&\langle ij||a\bar b\rangle,\quad \langle ij||\bar ab\rangle,\quad
\langle i\bar j||ab\rangle,\quad \langle\bar ij||ab\rangle .
\end{aligned}
$$

Counting each twice changes the prefactor from $-\tfrac14$ to $-\tfrac12$.

Three further equalities hold after summation over the labels. Antisymmetry gives $|\langle i\bar j||\bar ab\rangle|=|\langle i\bar j||b\bar a\rangle|$. Renaming $a\leftrightarrow b$ leaves $D$ unchanged and produces $|\langle i\bar j||a\bar b\rangle|$. The same renaming connects $\langle ij||\bar ab\rangle$ with $\langle ij||a\bar b\rangle$. Renaming $i\leftrightarrow j$ connects $\langle\bar ij||ab\rangle$ with $\langle i\bar j||ab\rangle$. These three classes therefore occur twice, and $-\tfrac12\times2=-1$. The result is

$$
\begin{aligned}
E_2=-\sum_{ijab}\frac1D\Big\{&
\tfrac12|\langle ij||ab\rangle|^2+\tfrac12|\langle ij||\bar a\bar b\rangle|^2
+|\langle i\bar j||a\bar b\rangle|^2\\
&+|\langle ij||a\bar b\rangle|^2+|\langle i\bar j||ab\rangle|^2\Big\}. 
\end{aligned}\tag{4}
$$

In charge-density integrals, the five amplitudes are

$$
\begin{aligned}
\langle ij||ab\rangle&=(ia|jb)-(ib|ja),\\
\langle ij||\bar a\bar b\rangle&=(i\bar a|j\bar b)-(i\bar b|j\bar a),\\
\langle i\bar j||a\bar b\rangle&=(ia|\bar j\bar b)-(i\bar b|\bar ja),\\
\langle ij||a\bar b\rangle&=(ia|j\bar b)-(i\bar b|ja),\\
\langle i\bar j||ab\rangle&=(ia|\bar jb)-(ib|\bar ja).
\end{aligned}\tag{5}
$$

The last two classes have an odd number of bars.

The numerical check includes a model of four Kramers pairs, two of them occupied, with no spatial symmetry. Its second-order energy is computed directly from many-electron determinants. In model units, the five terms of (4), in order, add to the same value:

$$
-0.001407-0.000344-0.027048-0.005597-0.003877=-0.038273 .
$$

All five are nonzero, so this case tests every weight in (4).

## 5. A bar is a label, not a spin

Within a degenerate level, the spinors may be mixed by any unitary matrix. For an occupied level,

$$
\phi_{I'}=\sum_I\phi_I U_{II'}\quad\Longrightarrow\quad
\langle I'J||AB\rangle=\sum_I U_{II'}^*\langle IJ||AB\rangle .
$$

Since $\sum_{I'}U_{II'}^*U_{KI'}=\delta_{IK}$, the sum of squared moduli over the level is unchanged. The denominator is constant within the level, so $E_2$ is unchanged. The same argument holds for virtual levels.

The individual terms of (4) have no such protection. Even one Kramers pair is a twofold degenerate level, and a different choice of its unbarred member can move energy from one class to another. A class energy has meaning only together with the rule used to choose the bars.

A twofold rotation axis supplies a useful rule. Let $C$ be the rotation by $\pi$, acting on space and spin. For spinors $C^2=-1$, so its eigenvalues are $\pm i$. It commutes with $K$, which is antilinear, so

$$
C\phi_p=-i\phi_p\quad\Longrightarrow\quad C\phi_{\bar p}=KC\phi_p=K(-i\phi_p)=+i\phi_{\bar p}.
$$

Choose all unbarred spinors with eigenvalue $-i$. Invariance of the Coulomb integral under $C$ multiplies $\langle IJ||AB\rangle$ by $c_I^*c_J^*c_Ac_B$. Without bars this factor is $i\cdot i\cdot(-i)(-i)=1$, and each bar changes its sign. For $n$ bars the factor is $(-1)^n$. An integral with odd $n$ equals minus itself and vanishes, so with this pairing the last two classes of (4) are absent.

## 6. Removing spin-orbit coupling

The small component of a Dirac spinor contains spin even when its effects are weak. To isolate the spin-orbit part, write

$$
\phi=\begin{pmatrix} f\\[2pt] \dfrac{1}{2c}\,\boldsymbol\sigma\cdot\mathbf p\,g\end{pmatrix},
$$

where $f$ and $g$ are two-component functions. Take $g=u\chi$ and $g'=v\chi'$, with spatial functions $u,v$ and constant spin vectors $\chi,\chi'$. With $\mathbf p=-i\nabla$, the factors $(-i)^*(-i)$ give 1, and the product rule for Pauli matrices yields

$$
(\boldsymbol\sigma\cdot\mathbf p\,g)^\dagger(\boldsymbol\sigma\cdot\mathbf p\,g')
=\chi^\dagger\left[\nabla u^*\!\cdot\nabla v+i\boldsymbol\sigma\cdot(\nabla u^*\times\nabla v)\right]\chi' . \tag{6}
$$

The first term is spin-free. The second is the spin-orbit part. It must be removed from the integrals with the nuclear potential and also from the electron repulsion. In the normalization integral it drops out by itself, because $\nabla u^*\times\nabla v=\nabla\times(u^*\nabla v)$ is a curl.

The Fock matrix for $f$ and $g$ is now real and independent of spin. Its solutions can be chosen as real spatial functions multiplied by a spin function. Let $\psi_p$ denote the real spatial pair $(f_p,g_p)$, and take

$$
\phi_p=\psi_p\alpha,\qquad \phi_{\bar p}=K\phi_p=\psi_p\beta . \tag{7}
$$

The spin labels belong to $f$ and $g$. The small component $\boldsymbol\sigma\cdot\mathbf p\,g$ itself is generally not a pure spin state.

A charge density connecting $\alpha$ with $\beta$ now vanishes, and the $\alpha\alpha$ and $\beta\beta$ densities are equal. Define the real numbers

$$
x=(ia|jb),\qquad y=(ib|ja).
$$

The amplitudes (5) become

$$
\begin{aligned}
\langle ij||ab\rangle&=x-y, &\langle ij||\bar a\bar b\rangle&=0,\\
\langle i\bar j||a\bar b\rangle&=x-0=x, &\langle ij||a\bar b\rangle&=0,\\
\langle i\bar j||ab\rangle&=0. &&
\end{aligned}
$$

In the third amplitude, the exchange integral $(i\bar b|\bar ja)$ vanishes because both of its densities connect opposite spins. Equation (4) reduces to

$$
E_2=-\sum_{ijab}\frac{\tfrac12(x-y)^2+x^2}{D}. \tag{8}
$$

The first term is the same-spin energy, with both spin directions included. The second is the opposite-spin energy. Expanding the numerator gives

$$
\tfrac12x^2-xy+\tfrac12y^2+x^2 .
$$

Exchanging the summation labels $a$ and $b$ turns $x$ into $y$ and leaves $D$ unchanged. Thus $\sum y^2/D=\sum x^2/D$, and under the sum the numerator may be replaced by $2x^2-xy$:

$$
\boxed{E_2=-\sum_{ijab}\frac{(ia|jb)\,[\,2(ia|jb)-(ib|ja)\,]}{\varepsilon_a+\varepsilon_b-\varepsilon_i-\varepsilon_j}} \tag{9}
$$

This is the spin-adapted closed-shell formula. Scalar relativistic effects may still be present in its orbitals, energies and integrals.

## 7. How the limit is approached

Multiply every spin-dependent term of (6) in the Hamiltonian by a factor $\lambda$, so that $\lambda=1$ is the Dirac case and $\lambda=0$ is spin-free.

**The total energy.** With a gap present, $1/D=\int_0^\infty e^{-Dt}\,dt$. This expresses $E_2$ through exponentials of $F$ on the whole occupied and virtual spaces. These vary smoothly with $\lambda$ even when levels inside either space are degenerate, provided the self-consistent solution itself varies smoothly.

The part of the Hamiltonian linear in $\lambda$ contains one Pauli matrix in each term. Rotate all spins by $\pi$ about $z$. The spin-free Hamiltonian is unchanged, while terms with $\sigma_x$ or $\sigma_y$ change sign. The energy cannot depend on this rotation, so the first-order contribution of these terms equals its own negative and is zero. A rotation about $x$ removes the $\sigma_z$ contribution in the same way. Hence

$$
E_2(\lambda)=E_2(0)+O(\lambda^2).
$$

**The separate classes.** They need not approach their spin-free values. Consider three degenerate real orbitals $t_x,t_y,t_z$ that rotate like a vector, as the valence $t_2$ orbitals of silane do under its proper rotations. With spin they form a sixfold level, which spin-orbit coupling splits into a doublet and a quartet. The combination $\boldsymbol\sigma\cdot\mathbf t$ is unchanged when space and spin rotate together, so the doublet contains

$$
\frac1{\sqrt3}\,\boldsymbol\sigma\cdot\mathbf t\,\alpha
=\frac1{\sqrt3}\left[t_z\alpha+(t_x+it_y)\beta\right].
$$

Its $\alpha$ weight is $1/3$ and its $\beta$ weight is $2/3$. To leading order this mixture does not depend on $\lambda$: a small coupling makes the splitting small, but not the mixing. At $\lambda=0$ the level is sixfold degenerate again, and the pure spin choice (7) becomes available.

## 8. Silane in numbers

The example is tetrahedral SiH$_4$ with a chosen Si–H distance of 1.50 Å, in the 3-21G basis. All 9 occupied pairs are correlated with 12 virtual pairs. Repulsion integrals between two small-component densities are omitted, an approximation that keeps time-reversal symmetry. The basis is small, so the numbers illustrate the identities and are not converged correlation energies.

**Spin-free case.** The real-orbital formula gives the same-spin and opposite-spin parts

$$
-0.006453-0.062675=-0.069128\ \text{hartree}.
$$

With bars assigned by the spin axis, the first and third classes of (4) have these same values and the other three vanish.

**Dirac case.** The $z$ axis is placed along a twofold axis of the molecule, which bisects an H–Si–H angle. The unbarred members are now chosen by the sign of their spin projection on this axis, within each split level. The other two twofold axes give the same class energies by symmetry. An inequivalent direction, such as an Si–H bond, gives other class energies but the same total. In the order of (4), the class energies in hartree are

$$
-0.007689-0.000830-0.049519-0.005541-0.005549=-0.069128 .
$$

With this choice of axis, the two odd classes together hold $0.01109/0.06913\approx16\%$ of the correlation energy. When $\lambda$ is doubled they remain at $-0.01109$ hartree, as the constant mixing of section 7 suggests. The fraction depends on the axis and on the basis: it is 19% with the spin axis along an Si–H bond, and about 7% for the twofold axis when the silicon basis is uncontracted, which triples the all-electron $E_2$.

**Twofold-axis pairing.** For the same Dirac spinors, the odd classes vanish and the remaining three give

$$
-0.017593-0.010972-0.040563=-0.069128\ \text{hartree}.
$$

To the digits shown, these three values are the same at $\lambda=0$. The second class is therefore large even without spin-orbit coupling. This pairing puts $\alpha$ spinors of one spatial symmetry and $\beta$ spinors of the other into the unbarred set, so its classes are not spin classes.

**Size of the effects.** The Dirac value is $E_2=-0.069128$ hartree, or $-1.8811$ eV. Relative to nonrelativistic MP2 in the same basis, scalar relativity changes $E_2$ by $+5.1\times10^{-5}$ hartree. This value belongs to the contracted 3-21G basis, whose contraction coefficients are fixed nonrelativistic ones; neither its size nor its sign should be carried over to a more flexible basis. With the silicon 3-21G functions uncontracted it becomes $-5.6\times10^{-4}$ hartree. Spin-orbit coupling then adds $-3.0\times10^{-7}$ hartree, about 170 times less in magnitude in this basis. This shift is not converged either: it is $-2.3\times10^{-7}$ hartree with uncontracted 3-21G on silicon, and $-1.8\times10^{-6}$ hartree with the uncontracted s and p primitives of cc-pVDZ on silicon and STO-3G on hydrogen. In these bases it is about 2400 and 420 times smaller than the scalar shift. The large odd classes in the spin-axis pairing are thus no measure of the spin-orbit effect on the total.

The spin-orbit shift is $-1.190\times10^{-6}$ hartree at $\lambda=2$ and $-4.737\times10^{-6}$ hartree at $\lambda=4$. The ratio is 3.98, which corresponds to a power

$$
\log_2 3.98\approx1.99,
$$

in agreement with the quadratic onset.

## Table of computed values

```
MODEL: 4 Kramers pairs, 2 occupied; energies in model units
pair energies: [-2.  -1.   1.   1.7]
E2 from Fock-space definition: -0.0382727035
  class ij->ab   : -0.0014065270
  class ij->a'b' : -0.0003439863
  class ij'->ab' : -0.0270480957
  class ij->ab'  : -0.0055968878
  class ij'->ab  : -0.0038772066
sum of five classes: -0.0382727035
SiH4, 3-21G, all electrons correlated, no (SS|SS) integrals
Si-H distance: 1.50 angstrom; speed of light: 137.035999 a.u.
occupied pairs: 9; positive-energy virtual pairs: 12
Dirac-Hartree-Fock energy: -290.239497 hartree
Si 2p spin-orbit splitting: 0.5447 eV
valence t2 spin-orbit splitting: 0.01885 eV
spin-axis pairing, so = 0, energies in hartree:
  class ij->ab   : -0.00645338
  class ij->a'b' : -0.00000000
  class ij'->ab' : -0.06267462
  class ij->ab'  : -0.00000000
  class ij'->ab  : -0.00000000
  total E2: -0.06912799
spin-axis pairing, so = 1, energies in hartree:
  class ij->ab   : -0.00768910
  class ij->a'b' : -0.00083012
  class ij'->ab' : -0.04951913
  class ij->ab'  : -0.00554081
  class ij'->ab  : -0.00554912
  total E2: -0.06912829
twofold-axis pairing, so = 0, energies in hartree:
  class ij->ab   : -0.01759294
  class ij->a'b' : -0.01097193
  class ij'->ab' : -0.04056313
  class ij->ab'  : -0.00000000
  class ij'->ab  : -0.00000000
  total E2: -0.06912799
twofold-axis pairing, so = 1, energies in hartree:
  class ij->ab   : -0.01759301
  class ij->a'b' : -0.01097193
  class ij'->ab' : -0.04056335
  class ij->ab'  : -0.00000000
  class ij'->ab  : -0.00000000
  total E2: -0.06912829
spin-adapted formula, so = 0: -0.06912799 hartree
  same-spin: -0.00645338, opposite-spin: -0.06267462 hartree
|class sum - spin-adapted| at so = 0: 1.6e-13 hartree
Dirac E2 (so = 1): -0.06912829 hartree = -1.88108 eV
nonrelativistic MP2 E2: -0.06917917 hartree
scalar relativistic shift of E2: 5.118e-05 hartree
spin-orbit shift of E2 at so = 1: -2.982e-07 hartree
spin-orbit shift of E2 at so = 2: -1.190e-06 hartree
spin-orbit shift of E2 at so = 4: -4.737e-06 hartree
power of so in the shift, from 2 to 4: 1.993
odd-bar classes, spin-axis pairing: so=1 -0.011090, so=2 -0.011090 hartree
relativistic shift at 4c over shift at c: 0.0637 (1/16 = 0.0625)
```
